# Trilinear mode coupling from eight signed energies: a numerical check

```python
"""
Result under test: for an energy E(Q1,Q2,Q3) the signed eight-point sum
    G(h) = sum_s s1 s2 s3 E(s1 h1, s2 h2, s3 h3) / (8 h1 h2 h3),  s_i = +1 or -1,
removes every term even in any amplitude and equals
    gamma + c311 h1^2 + c131 h2^2 + c113 h3^2 + higher order,
where gamma is the coefficient of Q1 Q2 Q3 and cijk that of Q1^i Q2^j Q3^k.
Example: rigid-ion fluorite cell, 4 Hf (+4) and 8 O (-2), Hf-O repulsion
amp*exp(-r/rho), Ewald electrostatics at zero macroscopic field.
Q1 = polar, Q2 = antipolar, Q3 = tetragonal oxygen displacement, in angstrom.
Energies are in eV per 12-atom cell.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import erfc
from scipy.optimize import minimize_scalar
from scipy.linalg import null_space

KE = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # e^2/(4 pi eps0), eV angstrom
A0, RHO = 5.10, 0.35
Z_HF, Z_O = 4.0, -2.0
SIGNS = np.array(list(itertools.product((1, -1), repeat=3)))
PARITY = SIGNS.prod(axis=1)

# ---------- general algebra: arbitrary polynomial through degree seven ----------
amps = sp.symbols("h1:4", positive=True)
scale = sp.symbols("t", positive=True)
coef = {p: sp.Symbol("c%d%d%d" % p)
        for p in itertools.product(range(8), repeat=3) if sum(p) <= 7}
signed_sum = 0
for s in SIGNS:
    point = [int(si) * scale * hi for si, hi in zip(s, amps)]
    value = sum(c * point[0]**p[0] * point[1]**p[1] * point[2]**p[2]
                for p, c in coef.items())
    signed_sum += int(s.prod()) * value
general = sp.expand(sp.expand(signed_sum) / (8 * scale**3 * amps[0] * amps[1] * amps[2]))
survivors = {c for p, c in coef.items() if all(n % 2 for n in p)}
assert general.free_symbols - set(amps) - {scale} == survivors
assert general.coeff(scale, 0) == coef[1, 1, 1]
assert general.coeff(scale, 1) == 0
quadratic = (coef[3, 1, 1] * amps[0]**2 + coef[1, 3, 1] * amps[1]**2
             + coef[1, 1, 3] * amps[2]**2)
assert sp.expand(general.coeff(scale, 2) - quadratic) == 0

# the weights that remove the other seven sign characters are unique up to a common factor
other = np.array([np.prod(SIGNS**np.array(p), axis=1)
                  for p in itertools.product((0, 1), repeat=3) if p != (1, 1, 1)])
weights = null_space(other)
assert weights.shape[1] == 1
assert np.allclose(weights[:, 0] / weights[0, 0], PARITY / PARITY[0])

# ---------- microscopic energy of the fluorite cell ----------
FCC = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
INDEX = np.array(list(itertools.product((0, 1), repeat=3)))
OXYGEN = 0.25 + 0.5 * INDEX
CHARGE = np.array([Z_HF] * 4 + [Z_O] * 8)
IMAGES = np.array(list(itertools.product(range(-2, 3), repeat=3)))
WAVES = np.array([m for m in itertools.product(range(-5, 6), repeat=3) if any(m)])


def cell_energy(shift, amp, a=A0, eta_a=3.0):
    """Ewald plus repulsion; shift is an 8 by 3 array of oxygen displacements."""
    pos = np.vstack([a * FCC, a * OXYGEN + shift])
    eta = eta_a / a
    delta = (pos[:, None] - pos[None])[:, :, None] + a * IMAGES
    r = np.sqrt((delta**2).sum(-1))
    r[r < 1e-9] = np.inf
    qq = np.outer(CHARGE, CHARGE)[:, :, None]
    real = 0.5 * np.sum(qq * erfc(eta * r) / r)
    k = 2 * np.pi / a * WAVES
    k2 = (k**2).sum(1)
    structure = np.exp(1j * (k @ pos.T)) @ CHARGE
    recip = 2 * np.pi / a**3 * np.sum(np.exp(-k2 / (4 * eta**2)) / k2
                                      * np.abs(structure)**2)
    own = eta / np.sqrt(np.pi) * np.sum(CHARGE**2)
    return KE * (real + recip - own) + amp * np.exp(-r[:4, 4:] / RHO).sum()


def pattern(q):
    i, j, k = INDEX.T
    return np.column_stack([q[0] * np.ones(8), q[1] * (1 - 2 * k),
                            q[2] * (1 - 2 * ((i + j) % 2))])


# Hf sites seen from one oxygen, for independent derivative sums
cells = np.array(list(itertools.product(range(-8, 9), repeat=3)))
SITES = (cells[:, None] + FCC[None]).reshape(-1, 3)
STILL = np.zeros((8, 3))
coulomb_energy = cell_energy(STILL, 0.0)
r_site = A0 * np.sqrt(((0.25 - SITES)**2).sum(1))


def stress_free_amplitude(rho):
    return -coulomb_energy / (8 * np.sum(r_site / rho * np.exp(-r_site / rho)))


AMP = stress_free_amplitude(RHO)


def energy(q, a=A0):
    return cell_energy(pattern(q), AMP, a)


def estimate(func, h, ref=(0., 0., 0.)):
    h = np.ones(3) * h
    values = np.array([func(np.array(ref) + s * h) for s in SIGNS])
    return PARITY @ values / (8 * h.prod())


X, Y, Z, R0, B0 = sp.symbols("x y z rho amp", real=True)
radius = sp.sqrt(X**2 + Y**2 + Z**2)
pair = B0 * sp.exp(-radius / R0) + KE * Z_HF * Z_O / radius
third = sp.lambdify((X, Y, Z, R0, B0), sp.diff(pair, X, Y, Z), "numpy", cse=True)
fifth = sp.lambdify((X, Y, Z, R0, B0), sp.diff(pair, X, 3, Y, Z), "numpy", cse=True)


def site_sum(func, u=(0., 0., 0.), a=A0, rho=RHO, amp=None):
    """Derivative of the Hf potential at one oxygen, times eight oxygens."""
    amp = AMP if amp is None else amp
    d = a * (0.25 - SITES) + np.array(u)
    r = np.sqrt((d**2).sum(1))
    window = np.exp(-(r / (5 * a))**8)
    return 8 * np.sum(window * func(d[:, 0], d[:, 1], d[:, 2], rho, amp))


E0 = energy(np.zeros(3))
assert abs(E0 - cell_energy(STILL, AMP, eta_a=3.3)) < 1e-8
da = 0.005
e_plus, e_minus = energy(np.zeros(3), A0 + da), energy(np.zeros(3), A0 - da)
stiffness_a = (e_plus + e_minus - 2 * E0) / da**2
assert stiffness_a > 0
assert abs((e_plus - e_minus) / (2 * da)) < 1e-3 * stiffness_a
bulk_gpa = stiffness_a / (9 * A0) * const.e * 1e30 / 1e9

gamma = site_sum(third)
gamma_coul = site_sum(third, amp=0.0)
c311 = site_sum(fifth) / 6
c311_coul = site_sum(fifth, amp=0.0) / 6
assert abs(c311_coul) < 1e-6 * abs(c311)

# ---------- convergence and leading error ----------
steps = [0.2, 0.1, 0.05]
G = {h: estimate(energy, h) for h in steps}
error = {h: G[h] - gamma for h in steps}
order = np.log2(error[0.1] / error[0.05])
assert abs(order - 2) < 0.05
uneven = np.array([0.02, 0.04, 0.03])
uneven_error = estimate(energy, uneven) - gamma
assert abs(uneven_error / (c311 * np.sum(uneven**2)) - 1) < 0.02
rich_coarse = (4 * G[0.1] - G[0.2]) / 3
rich = (4 * G[0.05] - G[0.1]) / 3
assert abs((rich_coarse - gamma) / (rich - gamma) / 16 - 1) < 0.15
grid = np.linspace(-0.1, 0.1, 5)
largest = max(abs(site_sum(fifth, u)) for u in itertools.product(grid, repeat=3))
bound = 3 * 0.1**2 * largest / 6
assert abs(error[0.1]) <= bound

# ---------- symmetry at the cubic point, and its loss at a displaced one ----------
cubic = np.array([energy(0.1 * s) - E0 for s in SIGNS])
assert np.ptp(cubic[PARITY == 1]) < 1e-8 and np.ptp(cubic[PARITY == -1]) < 1e-8
two_point = (cubic[0] - cubic[-1]) / (2 * 0.1**3)
assert abs(two_point - G[0.1]) < 1e-4
ref = np.array([0.02, 0.03, 0.04])
moved = np.array([energy(ref + 0.1 * s) - E0 for s in SIGNS])
assert np.min(np.diff(np.sort(moved))) > 1e-6
G_moved = PARITY @ moved / (8 * 0.1**3)
two_moved = (moved[0] - moved[-1]) / (2 * 0.1**3)
assert abs(two_moved - G_moved) > 0.02 * abs(G_moved)
nodes, wts = np.polynomial.legendre.leggauss(5)
box_mean = sum(wts[i] * wts[j] * wts[k] / 8
               * site_sum(third, ref + 0.1 * nodes[[i, j, k]])
               for i, j, k in itertools.product(range(5), repeat=3))
assert abs(box_mean / G_moved - 1) < 1e-5
offset_shift = estimate(energy, 0.02, (0.02, 0, 0)) - estimate(energy, 0.02)
assert abs(offset_shift / (3 * c311 * 0.02**2) - 1) < 0.02

# ---------- energy errors and best amplitude ----------
eps = 1e-4
best_formula = (3 * eps / (2 * 3 * abs(c311)))**0.2
scan = minimize_scalar(lambda h: abs(estimate(energy, h) - gamma) + eps / h**3,
                       bounds=(0.02, 0.15), method="bounded")
assert abs(scan.x / best_formula - 1) < 0.03
noise = np.random.default_rng(4).normal(0, eps, (40000, 8)) @ PARITY / (8 * 0.1**3)
noise_formula = eps / (np.sqrt(8) * 0.1**3)
assert abs(noise.std() / noise_formula - 1) < 0.03

# ---------- neglected effects ----------


def relaxed_energy(q):
    return minimize_scalar(lambda a: energy(q, a), bounds=(0.95 * A0, 1.08 * A0),
                           method="bounded", options={"xatol": 1e-9}).fun


relax = {h: estimate(relaxed_energy, h) - estimate(energy, h)
         for h in (0.1, 0.04, 0.02)}
assert abs(relax[0.04] / relax[0.02] / 4 - 1) < 0.15
expanded = site_sum(third, a=1.01 * A0)
other_rho = 0.33
gamma_rho = site_sum(third, rho=other_rho, amp=stress_free_amplitude(other_rho))

single = STILL.copy()
single[0, 0] = 0.01
spring = (cell_energy(single, AMP) + cell_energy(-single, AMP) - 2 * E0) / 0.01**2
assert spring > 0
mass = 15.999 * const.atomic_mass
omega = np.sqrt(spring * const.e * 1e20 / mass)
variance = (const.hbar / (2 * mass * omega)
            / np.tanh(const.hbar * omega / (2 * const.k * 300)) * 1e20)
gh, gw = np.polynomial.hermite_e.hermegauss(3)
gw = gw / gw.sum()
thermal = sum(gw[i] * gw[j] * gw[k]
              * site_sum(third, np.sqrt(variance) * gh[[i, j, k]])
              for i, j, k in itertools.product(range(3), repeat=3)) - gamma
assert abs(thermal / (9 * c311 * variance) - 1) < 0.05

volume = A0**3
mode_charge = 8 * Z_O
field = 0.01                       # V/angstrom, equal to 1 MV/cm
electro = 4 * np.pi * KE / volume  # e^2/(eps0 volume), eV/angstrom^2


def electric_energy(q, b):
    dipole = mode_charge * q[0] + b * q[1] * q[2]
    return energy(q) - field * dipole + 0.5 * electro * dipole**2


linear_change = estimate(lambda q: electric_energy(q, 0.0), 0.1) - G[0.1]
dipole_change = estimate(lambda q: electric_energy(q, 1.0), 0.1) - G[0.1]
assert abs(linear_change) < 1e-6
assert abs(dipole_change - electro * mode_charge) < 1e-5
depol = 0.5 * electro * (mode_charge * 0.1)**2
polarization = abs(mode_charge) * 0.1 / volume * const.e * 1e20 * 100
curv = [(energy(0.01 * v) + energy(-0.01 * v) - 2 * E0) / 0.01**2 for v in np.eye(3)]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]

# ---------- printed numbers; all energies are per 12-atom cell ----------
print(f"lattice constant {A0:.2f} A; repulsion range {RHO:.2f} A")
print(f"ionic charges Hf {Z_HF:+.0f} e, O {Z_O:+.0f} e")
print(f"repulsion strength from zero stress {AMP:.1f} eV")
print(f"model bulk modulus {bulk_gpa:.0f} GPa")
for name, value in zip(("polar Q1", "antipolar Q2", "tetragonal Q3"), curv):
    print(f"curvature {name} {value:.2f} eV/A^2")
print(f"gamma, lattice sum {gamma:.3f} eV/A^3")
print(f"gamma in atomic units {gamma * bohr**3 / hartree:.4f} Ha/bohr^3")
print(f"gamma, Coulomb part {gamma_coul:.3f} eV/A^3")
print(f"gamma, repulsion part {gamma - gamma_coul:.3f} eV/A^3")
print(f"c311 = c131 = c113 {c311:.2f} eV/A^5")
for h in steps:
    print(f"G at h={h:.2f} A: {G[h]:.3f}, error {error[h]:.3f} eV/A^3")
print(f"observed error order, 0.10 to 0.05 A: {order:.3f}")
print(f"combined G from 0.10 and 0.05 A: {rich:.3f} eV/A^3")
print(f"combined error {rich - gamma:.4f} eV/A^3")
print(f"error bound at 0.10 A, sampled maximum {bound:.3f} eV/A^3")
print(f"cubic point, h=0.10 A, product +1: {cubic[0]:.6f} eV")
print(f"cubic point, h=0.10 A, product -1: {cubic[-1]:.6f} eV")
print("displaced reference Q = (%.2f, %.2f, %.2f) A, h=0.10 A" % tuple(ref))
for s, value in zip(SIGNS, moved):
    print("  signs %+d %+d %+d: %.6f eV" % (*s, value))
print(f"eight-point G there {G_moved:.3f} eV/A^3")
print(f"box mean of E123 there {box_mean:.3f} eV/A^3")
print(f"two-point value there {two_moved:.3f} eV/A^3")
print(f"shift of G, offset 0.02 A in Q1, h=0.02 A: {offset_shift:.4f} eV/A^3")
print(f"energy error bound {eps:.1e} eV; best h {best_formula:.4f} A")
print(f"best h from direct scan {scan.x:.4f} A")
print(f"total error bound at best h {scan.fun:.3f} eV/A^3")
print(f"random error of G at 0.10 A, sigma=1e-4 eV: {noise_formula:.4f} eV/A^3")
for h in (0.1, 0.04, 0.02):
    print(f"lattice relaxation change at h={h:.2f} A: {relax[h]:.3f} eV/A^3")
print(f"gamma change for 1% increase in lattice constant {expanded - gamma:.3f} eV/A^3")
print(f"gamma with range {other_rho:.2f} A: {gamma_rho:.3f} eV/A^3")
print(f"spring constant, one oxygen per cell in phase with its images {spring:.2f} eV/A^2")
print(f"oxygen rms per axis from this spring constant at 300 K {np.sqrt(variance):.4f} A")
print(f"third derivative averaged at fixed oscillator width, zero-point motion included, minus gamma at 300 K {thermal:.3f} eV/A^3")
print(f"polarization at Q1=0.10 A: {polarization:.1f} uC/cm2")
print(f"unscreened depolarizing energy at Q1=0.10 A: {depol:.3f} eV")
print(f"G change, 1 MV/cm and linear dipole: {abs(linear_change):.1e} eV/A^3")
print(f"G change, added dipole b=1 e/A: {dipole_change:.3f} eV/A^3")
print("all good")
```

Printed output:

```
lattice constant 5.10 A; repulsion range 0.35 A
ionic charges Hf +4 e, O -2 e
repulsion strength from zero stress 1405.6 eV
model bulk modulus 312 GPa
curvature polar Q1 37.41 eV/A^2
curvature antipolar Q2 19.22 eV/A^2
curvature tetragonal Q3 5.05 eV/A^2
gamma, lattice sum -149.107 eV/A^3
gamma in atomic units -0.8120 Ha/bohr^3
gamma, Coulomb part 418.540 eV/A^3
gamma, repulsion part -567.647 eV/A^3
c311 = c131 = c113 -131.59 eV/A^5
G at h=0.20 A: -165.230, error -16.123 eV/A^3
G at h=0.10 A: -153.075, error -3.968 eV/A^3
G at h=0.05 A: -150.095, error -0.988 eV/A^3
observed error order, 0.10 to 0.05 A: 2.006
combined G from 0.10 and 0.05 A: -149.102 eV/A^3
combined error 0.0051 eV/A^3
error bound at 0.10 A, sampled maximum 4.254 eV/A^3
cubic point, h=0.10 A, product +1: 0.195056 eV
cubic point, h=0.10 A, product -1: 0.501206 eV
displaced reference Q = (0.02, 0.03, 0.04) A, h=0.10 A
  signs +1 +1 +1: 0.260966 eV
  signs +1 +1 -1: 0.627050 eV
  signs +1 -1 +1: 0.607914 eV
  signs +1 -1 -1: 0.263555 eV
  signs -1 +1 +1: 0.647955 eV
  signs -1 +1 -1: 0.222756 eV
  signs -1 -1 +1: 0.138005 eV
  signs -1 -1 -1: 0.235365 eV
eight-point G there -154.125 eV/A^3
box mean of E123 there -154.125 eV/A^3
two-point value there 12.801 eV/A^3
shift of G, offset 0.02 A in Q1, h=0.02 A: -0.1578 eV/A^3
energy error bound 1.0e-04 eV; best h 0.0520 A
best h from direct scan 0.0520 A
total error bound at best h 1.780 eV/A^3
random error of G at 0.10 A, sigma=1e-4 eV: 0.0354 eV/A^3
lattice relaxation change at h=0.10 A: 7.137 eV/A^3
lattice relaxation change at h=0.04 A: 1.125 eV/A^3
lattice relaxation change at h=0.02 A: 0.281 eV/A^3
gamma change for 1% increase in lattice constant 20.416 eV/A^3
gamma with range 0.33 A: -209.342 eV/A^3
spring constant, one oxygen per cell in phase with its images 17.41 eV/A^2
oxygen rms per axis from this spring constant at 300 K 0.0474 A
third derivative averaged at fixed oscillator width, zero-point motion included, minus gamma at 300 K -2.659 eV/A^3
polarization at Q1=0.10 A: 19.3 uC/cm2
unscreened depolarizing energy at Q1=0.10 A: 1.746 eV
G change, 1 MV/cm and linear dipole: 0.0e+00 eV/A^3
G change, added dipole b=1 e/A: -21.826 eV/A^3
all good
```
